# Why Coexisting Compositions Can Drift in a Coherent Two-Phase Alloy

**Q:** I have the free energy $f(c)$ of an alloy with a miscibility gap. I draw the common tangent, read off the two coexisting compositions, and use the lever rule for the amounts. If the phases share a coherent lattice, the elastic energy may shift the curve, but surely one tangent still serves every overall composition $C$?

**A:** That depends on what is held fixed when you draw the curve. Is your $f(c)$ the free energy of stress-free material?

**Q:** Yes, per formula unit, with each composition at its own natural lattice parameter.

**A:** Then its tangent describes two phases that are each free to adopt that parameter: incoherent equilibrium, with interface energy left out. In a coherent body the phases strain each other. Take the simplest geometry: flat layers, much wider than they are thick, in a cubic crystal with layer normal [001]. The body does not bend and its faces are free. Coherence gives all layers the same in-plane strain $e$, measured from the lattice at $c=0$. A layer of composition $c$ would prefer the strain $\varepsilon(c)$.

**Q:** So its elastic in-plane strain is $p=e-\varepsilon(c)$. What happens along the normal?

**A:** It relaxes. With normal elastic strain $q$, small-strain cubic elasticity gives the energy density

$$W=\frac{C_{11}}2(2p^2+q^2)+C_{12}(p^2+2pq).$$

Zero normal stress means $\partial W/\partial q=C_{11}q+2C_{12}p=0$, so $q=-2C_{12}p/C_{11}$. Inserting this,

$$W=(C_{11}+C_{12})p^2+\frac{2C_{12}^2}{C_{11}}p^2-\frac{4C_{12}^2}{C_{11}}p^2=Mp^2,$$

$$M=C_{11}+C_{12}-\frac{2C_{12}^2}{C_{11}}.$$

There is no factor $1/2$ because two in-plane directions are strained. The in-plane stress is $\sigma=Mp$. With a constant reference volume $v$ per formula unit, a layer's free energy is

$$g_e(c)=f(c)+vM(c)[e-\varepsilon(c)]^2 .$$

**Q:** That looks like my shifted curve. Why not draw the tangent to $g_e$?

**A:** You should, at given $e$. Let phase 2 hold a fraction $z$ of the formula units. Conservation of atoms gives $C=(1-z)c_1+zc_2$, which is your lever rule and remains true. To minimise at fixed $e$ and $C$, form

$$L=(1-z)g_e(c_1)+zg_e(c_2)-\lambda[(1-z)c_1+zc_2-C].$$

The derivatives with respect to $c_1$ and $c_2$, divided by $1-z$ and $z$, and then the derivative with respect to $z$, give

$$g_e'(c_1)=g_e'(c_2)=\lambda,\qquad g_e(c_2)-g_e(c_1)=\lambda(c_2-c_1).$$

These are the common-tangent conditions. The tangent must also lie nowhere above $g_e$; then no mixture of further compositions at this $e$ does better, since its energy is an average of points on or above the line.

**Q:** Then I have my single tangent after all.

**A:** You would, if $e$ were the same for every $C$. In a free body nobody prescribes it. Define

$$s(c,e)=\frac{\partial g_e}{\partial e}=2vM(c)[e-\varepsilon(c)],$$

which is $2v$ times the in-plane stress. Minimising the energy over $e$ gives

$$(1-z)s_1+zs_2=0,\qquad z=\frac{s_1}{s_1-s_2}.$$

This is zero net in-plane force. Each $e$ therefore determines a tangent, then $z$, then $C$. Conversely, a change of $C$ changes the amounts of the two phases, which moves $e$ and so moves the curve on which the tangent is drawn. If several values of $e$ satisfy the balance at one $C$, the lowest energy decides.

**Q:** So the elastic energy depends on the phase fractions, and therefore the compositions must vary with $C$.

**A:** The "therefore" is too quick. Differentiate the tangent conditions along $e$. The second one gives

$$s_2-s_1+\lambda\left(\frac{dc_2}{de}-\frac{dc_1}{de}\right)=\frac{d\lambda}{de}(c_2-c_1)+\lambda\left(\frac{dc_2}{de}-\frac{dc_1}{de}\right),$$

where both slopes on the left were replaced by $\lambda$. The bracketed terms cancel:

$$\frac{d\lambda}{de}=\frac{s_2-s_1}{c_2-c_1}.$$

Differentiating $g_e'(c_i)=\lambda$ gives $g_e''(c_i)\,dc_i/de+(\partial s/\partial c)_i=d\lambda/de$, so

$$\frac{dc_i}{de}=\frac{1}{g_e''(c_i)}\left[\frac{s_2-s_1}{c_2-c_1}-\left(\frac{\partial s}{\partial c}\right)_{i}\right].$$

A composition drifts when the local slope of stress against composition differs from the average slope across the gap. If stress at fixed $e$ is linear in $c$, the two agree and neither composition moves.

**Q:** Is there a real elastic energy that depends on $z$ and yet leaves the compositions alone?

**A:** Take uniform $M$ and Vegard's law, $\varepsilon=\eta c$. Force balance gives $e=\eta C$. Since $c_1-C=-z(c_2-c_1)$ and $c_2-C=(1-z)(c_2-c_1)$, the elastic energy is, with $K=vM\eta^2$,

$$K[(1-z)z^2+z(1-z)^2](c_2-c_1)^2=Kz(1-z)(c_2-c_1)^2 .$$

It plainly depends on $z$. But the same energy is the mean of $K(c-C)^2$ over the layers. Expanding the square and using the lever rule, the total energy becomes

$$F=(1-z)[f(c_1)+Kc_1^2]+z[f(c_2)+Kc_2^2]-KC^2 .$$

The last term is constant at fixed $C$. One tangent to $f+Kc^2$ serves every $C$ in the gap. It is not the tangent to $f$, but it does not move.

**Q:** Then show me a case that does drift and that I can solve by hand.

**A:** Let the misfit belong to the phase, not to its composition. The moduli are equal, phase 1 prefers strain zero and phase 2 prefers $\varepsilon_0$. Force balance gives $e=z\varepsilon_0$, and the elastic energy is

$$vM\varepsilon_0^2[(1-z)z^2+z(1-z)^2]=Kz(1-z),\qquad K=vM\varepsilon_0^2,$$

now without the factor $(c_2-c_1)^2$. Give the phases parabolic free energies of equal curvature $A$ with minima at $a<b$:

$$F=(1-z)\frac A2(c_1-a)^2+z\frac A2(c_2-b)^2+Kz(1-z).$$

With the lever rule as constraint, the composition derivatives give $A(c_1-a)=A(c_2-b)=\lambda$. Both phases shift by the same $d=\lambda/A$, so $c_2-c_1=b-a$. In the $z$ derivative the two parabola terms, each $Ad^2/2$, cancel:

$$K(1-2z)=\lambda(c_2-c_1)=Ad(b-a).$$

Hence

$$d=q_0(1-2z),\qquad q_0=\frac{K}{A(b-a)}.$$

The lever rule, $C=a+q_0(1-2z)+z(b-a)$, then gives

$$z=\frac{C-a-q_0}{b-a-2q_0}.$$

**Q:** Is that a minimum?

**A:** Under a condition. At given $z$ the common shift is $d=C-a-z(b-a)$, so $F=Ad^2/2+Kz(1-z)$ and $d^2F/dz^2=A(b-a)^2-2K$. We need $2K<A(b-a)^2$; otherwise this mixture is unstable.

Take $A=2.0$ eV, $a=0.1$, $b=0.9$ and $K=0.1211$ eV. Then $q_0=0.1211/(2.0\times0.8)=0.0757$. For $C=0.3$,

$$z=\frac{0.3-0.1-0.0757}{0.8-0.1514}=0.192,$$

and $d=0.0757(1-0.383)=0.0467$, so the phases sit at 0.147 and 0.947. For $C=0.7$ they sit at 0.053 and 0.853. Both compositions fall as the overall composition rises.

**Q:** That is a toy. Does anything similar happen with materials found on a chip?

**A:** Consider a released multilayer of cubic TiN and AlN, with $c$ the Al fraction on the metal sites. Ti–Al nitrides serve as barriers and electrodes. I take rough typical parameters and a mean-field regular solution,

$$f(c)=\Omega c(1-c)+k_BT[c\ln c+(1-c)\ln(1-c)],$$

with $\Omega=0.60$ eV, $T=1200$ K, $k_BT=0.1034$ eV and $v=0.018\ \mathrm{nm^3}$. The misfit is linear, $\eta=-4.0\,\%$, since AlN has the smaller cubic lattice. For TiN, $(C_{11},C_{12})=(600,130)$ GPa; for AlN, $(420,170)$ GPa, interpolated linearly between. The end values of $M$ are

$$M_a=600+130-\frac{2(130)^2}{600}=673.7\ \mathrm{GPa},$$

and, likewise, $M_b=452.4$ GPa. This misfit obeys Vegard's law, so with constant $v$ any drift comes from the moduli.

**Q:** What does my stress-free tangent predict?

**A:** It gives $c_1=0.0031$ and $c_2=0.9969$ for every $C$ in the gap. The coherent free body gives:

| $C$ | $c_1$ | $c_2$ | $z$ | $e$ (%) | $\lambda$ (eV) |
|---|---|---|---|---|---|
| 0.2 | 0.0079 | 0.9950 | 0.195 | −0.59 | 0.057 |
| 0.5 | 0.0097 | 0.9936 | 0.498 | −1.62 | 0.009 |
| 0.8 | 0.0125 | 0.9915 | 0.804 | −2.93 | −0.059 |

The Al dissolved in the TiN-rich layers is 2.5 to 4.0 times the stress-free value, and rises by a factor 1.57 between $C=0.2$ and $0.8$. The Ti dissolved in the AlN-rich layers rises by a factor 1.69. The absolute changes are below one atomic per cent of the metal sites; it is the solubilities that change substantially.

**Q:** Let me check the middle row. The lever rule gives $z=(0.5-0.0097)/(0.9936-0.0097)=0.498$. And the forces?

**A:** The stresses are $-10.62$ GPa in the TiN-rich layers and $+10.69$ GPa in the AlN-rich ones. Weighted by the fractions, $0.502\times(-10.62)+0.498\times10.69\approx0$. The larger TiN-rich lattice is compressed, the smaller one stretched.

The elastic energy is 0.0236 eV per formula unit. The total is 0.0235 eV, against 0.0783 eV for a uniform solution at the same $C$, so coherency has not removed the drive to separate.

**Q:** Why does the solubility rise with $C$ here, when the compositions fell in the parabola model?

**A:** Only $c_1$ has changed direction; $c_2$ falls in both models. In the TiN-rich layers the stress now varies more steeply with composition than it does on average across the gap, whereas in the parabola model it did not vary with composition within a phase at all. To see the size of the effect, compare the extreme strains $e=0$ and $e=\eta$, and treat the layers as nearly pure. The tangent slope is then

$$\lambda\simeq g_e(1)-g_e(0)=vM_b(e-\eta)^2-vM_ae^2 .$$

The elastic part of $g_e'(0)$ is $v[M'(0)e^2-2M_a\eta e]$. Subtracting it from $\lambda$ leaves the chemical slope $f'(c_1)$:

$$e=0:\quad f'(c_1)\simeq vM_b\eta^2,$$

$$e=\eta:\quad f'(c_1)\simeq -vM_a\eta^2-vM'(0)\eta^2+2vM_a\eta^2=v[M_a-M'(0)]\eta^2 .$$

Differentiating $M$ with the interpolated constants gives

$$M'(0)=-180+40-\frac{4(130)(40)}{600}+\frac{2(130)^2(-180)}{600^2}=-192\ \mathrm{GPa}.$$

Since $vM_a\eta^2=0.1211$ eV, the two chemical slopes are $0.1211\times452/674=0.081$ eV and $0.1211\times866/674=0.156$ eV.

**Q:** And how does a slope become a solubility?

**A:** The stress-free tangent of this symmetric $f$ has zero slope. For small $c$, $f'(c)\simeq\Omega+k_BT\ln c$, so the solubility is multiplied by about $\exp[f'(c_1)/k_BT]$. The factors are $e^{0.78}=2.2$ and $e^{1.50}=4.5$, giving $c_1\simeq0.007$ and $0.014$. The full tangents at these strains give 0.0071 and 0.0152.

The rise has two sources: TiN is stiffer than AlN, so $M_a>M_b$, and added Al softens TiN, so $M'(0)<0$. If AlN is given TiN's elastic constants, both vanish, and $c_1=0.0106$ at both $C=0.2$ and $0.8$. In the parabola model, by contrast, composition changes within a phase do not alter its stress at all, while the stress differs between phases.

**Q:** So I need unequal moduli or a phase-specific misfit?

**A:** Those are two routes; curvature in $\varepsilon(c)$ is another. Keep the uniform TiN moduli but use $\varepsilon=\eta c+\kappa c(1-c)$ with $\kappa=-0.004$. Now $c_1$ moves from 0.0112 at $C=0.2$ to 0.0130 at $C=0.8$. The criterion is the one derived above: as $e$ changes, a composition drifts if the local slope of stress against composition differs from the average slope across the gap. Stress that is nonlinear in composition makes such a difference possible.

**Q:** Your table shows $\lambda$ falling as Al is added. Isn't a falling chemical potential a sign of instability?

**A:** It is, if the body may exchange atoms with a reservoir. Let $\Phi(e,C)=g_e(c_1)+\lambda(C-c_1)$ be the height of the tangent line at $C$. At fixed $e$ it is straight in $C$, so $\Phi_C=\lambda$ and $\Phi_{CC}=0$. The free body has $F(C)=\Phi(e(C),C)$ with $\Phi_e=0$, hence

$$\frac{dF}{dC}=\Phi_C+\Phi_e\frac{de}{dC}=\lambda .$$

So $\lambda$ is the chemical potential of Al minus that of Ti in the coherent body. Differentiating $\Phi_e=0$ along the solution gives $\Phi_{ee}\,de/dC+\Phi_{eC}=0$, with $\Phi_{eC}=\partial\lambda/\partial e$. Therefore

$$\frac{d^2F}{dC^2}=\Phi_{CC}+\Phi_{eC}\frac{de}{dC}=-\frac{(\partial\lambda/\partial e)^2}{\Phi_{ee}}\le0,$$

because a stable minimum in $e$ has $\Phi_{ee}>0$. In the example the curvature at $C=0.5$ is $-0.188$ eV.

**Q:** What does that mean for the multilayer?

**A:** It is in equilibrium as a closed body with imposed coherent layers. Two such bodies able to trade Al for Ti could lower their total energy by becoming unequal. Coexistence at a fixed chemical potential would therefore be unstable. This does not require drift: in the uniform Vegard case the tangent line minus $KC^2$ has curvature $-2K$, although $c_1$ and $c_2$ stay fixed.

**Q:** Most films are not released. What does a substrate do?

**A:** Let it be $r$ times as thick as the film, with TiN's lattice and elastic constants, and keep the stack flat. It adds $rvM_ae^2$ per film formula unit, so force balance becomes

$$(1-z)s_1+zs_2+2rvM_ae=0 .$$

As $r$ grows, $e$ is driven towards zero for every $C$. Between $C=0.2$ and $0.8$, $c_1$ runs from 0.0079 to 0.0125 for $r=0$, from 0.0075 to 0.0090 for $r=1$, and from 0.0071 to 0.0073 for $r=10$. In the rigid limit one tangent, with $c_1=0.0071$, serves all $C$ in its gap.

**Q:** So on a thick wafer my construction is right?

**A:** Its form is right, but the curve must be $g_e$ at the imposed strain. A rigid substrate matched to AlN instead gives $c_1=0.0152$, about twice as much. The compositions no longer depend on $C$, but they depend on the substrate.

**Q:** How far would you trust these numbers for a real nitride film?

**A:** As an illustration of the mechanism, not as a prediction: neither the absolute solubilities nor even the direction of the drift is secure. The inputs are rough, 1200 K is a hot anneal, and cubic AlN is metastable against its wurtzite form, so this is equilibrium constrained to the cubic lattice. Diffusion may also be too slow to reach it. Lowering $\Omega$ to 0.50 eV, as a rough allowance for uncertain mixing energy and omitted vibrational entropy, raises $c_1$ nearly threefold, to 0.023 at $C=0.2$ and 0.037 at $C=0.8$; the drift ratio is then 1.63. Raising $\Omega$ to 0.90 eV lowers $c_1$ to 0.0004 and 0.0006, a ratio of 1.53. Adding $\kappa=-0.004$ to the unequal-modulus model gives 0.0082 and 0.0149. A lattice parameter above Vegard's line acts the other way: with $\kappa=+0.016$, a strain 0.4% above the line at mid-composition, $c_1$ falls from 0.0069 to 0.0061. The drift of $c_1$ changes sign near $\kappa=+0.012$, while the Ti in the AlN-rich layers still rises at $\kappa=+0.016$, from 0.0089 to 0.0102. A lattice parameter above Vegard's line is the sign reported for cubic Ti–Al–N, so the real $c_1$ may well drift the other way from the table; the measured curvature matters before any trend is claimed. A rough thermal-expansion difference of $2\times10^{-6}\ \mathrm{K^{-1}}$ over 900 K, taken to increase the misfit, raises $c_1$ at $C=0.5$ by 11%. Anharmonic elasticity and the smaller formula volume of AlN are left out. Letting the volume shrink with the lattice from TiN's $0.019\ \mathrm{nm^3}$, with strain referred to each layer's own lattice, raises the drift ratio of $c_1$ from 1.57 to 1.70 and gives a 7% drift even for uniform moduli.

**Q:** Stresses above 10 GPa sound like an invitation to dislocations.

**A:** Yes, coherence is an assumption that thick layers can break. Compare the elastic energy of one period of length $L$ with two interfaces carrying dislocation networks that remove the whole misfit. With shear modulus $G=200$ GPa, Poisson ratio $\nu=0.2$ and Burgers vector $b=0.294$ nm, two sets of lines spaced by $b/|\eta|$ cost roughly

$$\gamma_d=\frac{2|\eta|}{b}\,\frac{Gb^2}{4\pi(1-\nu)}\ln\frac1{|\eta|}\simeq1.5\ \mathrm{J/m^2}.$$

The elastic density at $C=0.5$ is $0.0236/0.018=1.31\ \mathrm{eV/nm^3}$, or 0.21 GPa. Setting $0.21L=2\times1.5$ in GPa nm gives $L\simeq14$ nm. That is the break-even for removing the whole misfit, not the limit of coherence. Removing a small fraction $x$ saves about $2x\times0.21L$ and, at the same cost per line, costs $x\times2\times1.5$, so partial relaxation can already pay at roughly half that period. The cost per line depends on the layer thickness and the dislocation core, so this is an order of magnitude, not a threshold. Barriers might delay it. Cubic AlN sets a further limit: in such multilayers it usually survives only in layers a few nanometres thick before turning to wurtzite. If the misfit is fully relieved and the layers are stress-free, your original tangent applies again, apart from interface terms.

**Q:** And the chemical energy of the interfaces?

**A:** In a nearest-neighbour bond picture, 4 of a metal site's 12 bonds cross a sharp (001) interface, costing $\Omega/3$ per site, or $2.3\ \mathrm{eV/nm^2}$. Two interfaces per 14 nm period add 0.006 eV per formula unit, a quarter of the elastic energy; at half the period they add twice as much. If their number and energy per area were fixed, this would be a constant and would not move the tangent. A sharp interface is not the equilibrium one, however. If each (001) plane may take its own composition in the same bond picture, the extra mixing collects at the interface: at $C=0.5$ the last plane on the TiN side holds 0.3 to 0.5 Al, and the excess energy drops to about $1.7\ \mathrm{eV/nm^2}$. The middle of a TiN-rich layer stays at $c_1=0.0095$ to 0.0099 for periods of 7 and 14 nm, while the average over the layer is 0.05 to 0.07 and 0.03 to 0.04. The table therefore describes the interiors of coherent layers, not their average composition.

**Q:** Would the alloy choose these (001) layers by itself?

**A:** Not at every composition. With $C_{44}=165$ and 300 GPa for TiN and AlN, pure layers at $z=0.2$ cost 0.0139 eV for (001) and 0.0191 eV for (111). At $z=0.8$ the order reverses: 0.0177 against 0.0168 eV. The table therefore describes (001) layers imposed by growth. For a microstructure free to choose its shape, the elastic energy must also be minimised over the arrangement of the phases. The numerical output below lists further values. Its anharmonic share is for a single layer carrying the whole misfit; it does not estimate the error of the equilibria in the table.

## Computed values

```
Temperature 1200 K; kT 0.1034 eV; volume 0.018 nm^3
Mixing parameter 0.60 eV; full misfit -4.0 %
TiN C11, C12, C44: 600, 130, 165 GPa
AlN C11, C12, C44: 420, 170, 300 GPa
(001) biaxial moduli TiN, AlN: 673.7, 452.4 GPa
Stress-free tangent: c1 0.00312, c2 0.99688 (Al fraction)
C 0.2: c1 0.00793, c2 0.99496, z 0.1946 (fractions)
  strain -0.585 %; chemical potential difference 0.05695 eV
  c1 / stress-free c1 2.538 (ratio)
C 0.5: c1 0.00971, c2 0.99361, z 0.4983 (fractions)
  strain -1.620 %; chemical potential difference 0.00927 eV
  c1 / stress-free c1 3.110 (ratio)
C 0.8: c1 0.01247, c2 0.99147, z 0.8044 (fractions)
  strain -2.931 %; chemical potential difference -0.05885 eV
  c1 / stress-free c1 3.993 (ratio)
Drift c1(C=0.8)/c1(C=0.2): 1.573 (ratio)
Drift (1-c2) at C=0.8 / at C=0.2: 1.692 (ratio)
Coherent two-phase range: C 0.00709 to 0.98941 (Al fraction)
Layer stresses at C=0.5: -10.62, 10.69 GPa
Elastic energy at C=0.5: 0.02356 eV per formula unit
Total energy at C=0.5: two-phase 0.02352, uniform 0.07832 eV
Energy curvature F'' at C=0.5: -0.1877 eV
Uniform moduli: c1 at C=0.2, 0.8: 0.01064, 0.01064 (Al fraction)
Uniform moduli, bowed misfit: c1 0.01115, 0.01297 (Al fraction)
Parabolas: A 2.0 eV, minima 0.1, 0.9, K 0.1211 eV
Parabola shift scale q: 0.07568 (composition)
Parabolas C 0.3: z 0.1917, c1 0.1467, c2 0.9467 (fractions)
Parabolas C 0.7: z 0.8083, c1 0.0533, c2 0.8533 (fractions)
Substrate ratio 0: c1 at C=0.2, 0.8: 0.00793, 0.01247 (Al fraction)
Substrate ratio 1: c1 at C=0.2, 0.8: 0.00746, 0.00902 (Al fraction)
Substrate ratio 10: c1 at C=0.2, 0.8: 0.00712, 0.00734 (Al fraction)
Rigid TiN-matched substrate: c1 0.00705, c2 0.99561 (Al fraction)
Rigid AlN-matched substrate: c1 0.01518, c2 0.98932 (Al fraction)
Mixing parameter 0.50 eV: c1 at C=0.2, 0.8: 0.02267, 0.03699
Lattice bow coefficient -0.004: c1 at C=0.2, 0.8: 0.00819, 0.01492
Rough expansion difference 2.0e-06 /K; strain 0.18 %
  resulting c1 change at C=0.5: 11.3 %
Rough anharmonic energy share: 8.4 % (pressure derivative 4)
Dislocation inputs: shear 200 GPa, Poisson 0.2, Burgers 0.294 nm
Rough coherent-period limit: 14.4 nm
Rough sharp-interface energy: 2.31 eV/nm^2
  cost at that period: 0.0058 eV per formula unit
Normal (0, 0, 1): moduli 673.7, 452.4 GPa
  pure-layer elastic cost at z=0.2, 0.5, 0.8: 0.01393, 0.02432, 0.01765 eV
Normal (1, 1, 1): moduli 560.1, 698.0 GPa
  pure-layer elastic cost at z=0.2, 0.5, 0.8: 0.01913, 0.02793, 0.01677 eV
```
